\section*{Metal-mass independence of the tetragonal-distortion mode in cubic hafnia}

In a rigid-ion model of cubic hafnia, the tetragonal-distortion mode has the imaginary frequency $17.1831\,i$ meV. Replacing every hafnium mass (178.49 u) by a zirconium mass (91.224 u), with the force constants held fixed, leaves all the digits shown unchanged. A second mode at the same wave vector moves from 39.03 to 54.59 meV under the same replacement. The first mode contains no metal motion, and symmetry enforces this for any harmonic force constants of the cubic crystal.

\section{Crystal, wave vector and equation of motion}

Atomic units are used in the algebra, eV and \AA{} in the numbers. The cubic fluorite crystal MO$_2$ has cube edge $a$; let $d=a/2$. With the origin on a metal ion, the ions sit at
\begin{align}
\text{metal: } & d\,(m_1,m_2,m_3),\quad m_1+m_2+m_3 \text{ even},\\
\text{oxygen: } & d\,(n_1+\tfrac12,\;n_2+\tfrac12,\;n_3+\tfrac12),\quad n_i \text{ any integers}.
\end{align}
The lattice translations are $d(t_1,t_2,t_3)$ with $t_1+t_2+t_3$ even. At the X point $\mathbf q=(0,0,2\pi/a)$ a translation multiplies a displacement pattern by $e^{i\pi t_3}=(-1)^{t_3}$.

The tetragonal distortion shifts oxygen along $z$ by
\begin{equation}
w_z(n)=u\,\sigma_n,\qquad \sigma_n=(-1)^{n_1+n_2}. \label{pattern}
\end{equation}
Whole columns of oxygen move up or down in a checkerboard. A translation gives the factor $(-1)^{t_1+t_2}$, which equals $(-1)^{t_3}$ because the sum of the $t_i$ is even. The pattern therefore belongs to this X point.

Let $\Phi$ be the matrix of second derivatives of the Born--Oppenheimer energy and $M$ the diagonal matrix of ion masses. Inserting $w\,e^{-i\omega t}$ into $M\ddot w=-\Phi w$ gives
\begin{equation}
\Phi w=\omega^2 M w. \label{eom}
\end{equation}
The masses enter through $M$ alone. If $\omega^2<0$, the cubic structure is unstable and $|\omega|$ is a growth rate. The quantity to be followed is therefore $\omega^2$, whatever its sign.

\section{Why the metal cannot move}

One primitive cell holds three ions, so the patterns at $\mathbf q$ span nine dimensions. The metal patterns carry the sign $(-1)^{m_3}$. The oxygen patterns carry either $(-1)^{n_1+n_2}$ or $(-1)^{n_3}$; both acquire the factor $(-1)^{t_3}$ under translation. Each of these three sign patterns may point along $x$, $y$ or $z$.

Let $C$ be the quarter turn $(x,y,z)\to(-y,x,z)$ about the metal ion at the origin. It is a symmetry of the crystal and leaves $\mathbf q$ unchanged. An oxygen site goes to
\begin{equation}
n_1'=-n_2-1,\qquad n_2'=n_1,\qquad n_3'=n_3,
\end{equation}
so that $n_1'+n_2'=n_1-n_2-1$, which has the opposite parity to $n_1+n_2$. A $z$ displacement is not turned. Hence the distortion obeys
\begin{equation}
Cw=-w .
\end{equation}

The other eight patterns behave differently.
\begin{itemize}
\item Metal $z$ with $(-1)^{m_3}$ and oxygen $z$ with $(-1)^{n_3}$: neither sign nor direction changes, so $C=+1$.
\item The six patterns along $x$ and $y$: the half turn $C^2$ maps $(n_1,n_2)$ to $(-n_1-1,-n_2-1)$. This keeps the parity of $n_1+n_2$, and $n_3$ and $m_3$ are also kept, while the displacement reverses. Thus $C^2=-1$ and $C=\pm i$.
\end{itemize}
The eigenvalue $-1$ occurs once among the nine, and it belongs to the distortion.

Since $C$ is a symmetry, $C\Phi=\Phi C$, and therefore
\begin{equation}
C(\Phi w)=\Phi(Cw)=-\Phi w .
\end{equation}
Translation symmetry keeps $\Phi w$ in the same nine-dimensional space. There the only vectors with $C=-1$ are multiples of $w$, so
\begin{equation}
\Phi w=Kw \label{eig}
\end{equation}
with a real number $K$. On a metal ion the right-hand side is zero: the forces from the displaced oxygen ions cancel there. No assumption about the range or type of the forces was made. The long-range Coulomb part is included, since its direction-dependent limit arises at $\mathbf q\to0$ and not at X.

\section{The frequency and its dependence on each mass}

Written for each ion $j$, equations (\ref{eom}) and (\ref{eig}) together read
\begin{equation}
K w_j=\omega^2 m_j w_j .
\end{equation}
For a metal ion this is $0=0$ whatever its mass. For an oxygen ion it gives
\begin{equation}
\omega^2=\frac{K}{m_{\rm O}} . \label{result}
\end{equation}
The metal masses need not even be equal. A cell with one hafnium and three zirconium masses, at the same force constants, again gives $17.1831\,i$ meV. Equation (\ref{result}) needs uniform oxygen masses. Unequal ones mix the distortion with other patterns. In general this brings in some metal motion: one oxygen heavier by 2 u in the 12-ion cell gives the metal a weight of about $2\times10^{-5}$ in the mass-weighted eigenvector. Some ordered arrangements, such as heavy oxygen on alternate $(001)$ layers, mix in oxygen patterns only and keep the frequency free of the metal mass. Raising all oxygen masses from 15.999 to 17.999 u multiplies $|\omega|$ by $(15.999/17.999)^{1/2}=0.943$, and the computed value is $16.2003\,i$ meV.

For a general nondegenerate mode, the mass dependence follows by varying (\ref{eom}) at fixed $\Phi$. With $\lambda=\omega^2$,
\begin{equation}
\Phi\,\delta w=\delta\lambda\,Mw+\lambda\,\delta M\,w+\lambda M\,\delta w .
\end{equation}
Multiply from the left by $w^{T}$. Because $\Phi$ is symmetric, $w^T\Phi\,\delta w=\lambda w^TM\,\delta w$, and the terms in $\delta w$ cancel. What remains is
\begin{equation}
\frac{\delta\lambda}{\lambda}=-\sum_j s_j\frac{\delta m_j}{m_j},\qquad
s_j=\frac{m_j|w_j|^2}{\sum_k m_k|w_k|^2}. \label{share}
\end{equation}
The share $s_j$ is the weight of ion $j$ in the mass-weighted eigenvector. A mode is insensitive to metal mass to first order when its total metal share vanishes.

Inversion through the metal site sorts the remaining X modes. It reverses every displacement and maps $n_i\to-n_i-1$, $m_i\to-m_i$. The factor $(-1)^{n_3}$ changes sign, whereas $(-1)^{n_1+n_2}$ and $(-1)^{m_3}$ do not. The three $(-1)^{n_3}$ patterns are therefore even and all other patterns odd. Even patterns cannot mix with metal motion. Metal $z$ is the only odd pattern with $C=+1$ and stands alone. The odd $x$ and $y$ patterns of metal and oxygen mix. In the model, at fixed force constants:

\begin{center}
\begin{tabular}{lrr}
X mode & Hf (meV) & Zr (meV)\\
distortion, oxygen & $17.18\,i$ & $17.18\,i$\\
oxygen $x,y$, even & 12.94 & 12.94\\
mixed $x,y$, lower & 20.00 & 27.83\\
metal $z$ & 39.03 & 54.59\\
mixed $x,y$, upper & 84.02 & 84.44\\
oxygen $z$, even & 115.57 & 115.57
\end{tabular}
\end{center}

The metal mode scales by $(178.49/91.224)^{1/2}=1.3988$. The lower mixed pair has metal share 0.990 with hafnium and follows nearly the same law. The upper pair has share 0.010 and hardly moves.

\section{The force constant in a rigid-ion model}

Symmetry fixes the form (\ref{result}) but not the value or sign of $K$. The example uses charges $+2Z$ and $-Z$ with $Z=2$, and a repulsion $\phi(r)=A e^{-r/\rho}$ between nearest metal--oxygen neighbours at $r=\sqrt3\,a/4$. The ions are not polarizable. The inputs are $a=5.10$ \AA{} and $\rho=0.375$ \AA; $A=1007.1$ eV then follows from zero static pressure at this $a$.

Consider the restoring force $-Ku$ on an oxygen ion with $\sigma=+1$. For a pair energy $V(R)$, the linear force is $-V_{zz}$ times the relative displacement, summed over neighbours.

\textit{Repulsion.} The four metal neighbours are at rest, so the relative displacement is $u$. Each bond has direction cosine $c$ with $c^2=1/3$, and
\begin{equation}
\phi_{zz}=c^2\phi''+(1-c^2)\frac{\phi'}{r}=\frac13\phi''+\frac23\frac{\phi'}{r}.
\end{equation}
Four bonds give
\begin{equation}
K_{\rm rep}=\frac43\left(\phi''+\frac{2\phi'}{r}\right)
=\frac{4\phi}{3\rho^2}\left(1-\frac{2\rho}{r}\right), \label{krep}
\end{equation}
where $\phi'=-\phi/\rho$ and $\phi''=\phi/\rho^2$ were used.

\textit{Coulomb force.} The relative displacement $u-w_j$ splits the sum into two parts. The part with $u$ contains the $zz$ derivative of the static potential of all other ions. At the tetrahedral oxygen site the $xx$, $yy$ and $zz$ derivatives are equal, and by Laplace's equation their sum is zero, so this part vanishes. The part with $w_j$ involves oxygen alone. With $\partial_z^2(1/R)=(3z^2-R^2)/R^5$ it gives
\begin{equation}
K_{\rm C}=-\frac{Z^2S}{d^3},\qquad
S=\sum_{n\ne0}\sigma_n\frac{3n_3^2-n^2}{|n|^5}. \label{kc}
\end{equation}

The sum is done column by column. The ion's own column contributes $2\sum_{n_3\ge1}2/n_3^3=4\zeta(3)$. For a column at distance $p=(n_1^2+n_2^2)^{1/2}$, put $f(z)=(z^2+p^2)^{-1/2}$ and use
\begin{equation}
\int_{-\infty}^{\infty}\!f(z)\cos(kz)\,dz=2K_0(kp),
\end{equation}
where $K_0$ is the modified Bessel function. Two derivatives multiply the transform by $-k^2$. Poisson summation, with $k=2\pi m$, then gives
\begin{equation}
\sum_{n_3}f''(n_3)=-16\pi^2\sum_{m\ge1}m^2K_0(2\pi mp).
\end{equation}
The $m=0$ term is absent because $\int f''dz=0$. Hence
\begin{equation}
S=4\zeta(3)-16\pi^2\!\!\sum_{(n_1,n_2)\ne0}\!\!\sigma_n\sum_{m\ge1}m^2K_0(2\pi mp)=5.35358 .
\end{equation}

\textit{Numbers.} With $r=2.2084$ \AA, $r/\rho=5.889$ and $\phi=1007.1\,e^{-5.889}=2.789$ eV. Equation (\ref{krep}) gives
\begin{equation}
K_{\rm rep}=\frac43\cdot\frac{2.789}{0.1406}\,(1-0.3396)\approx17.47\ \text{eV/\AA}^2 .
\end{equation}
In these units the squared electron charge is 14.40 eV\,\AA, and $d=2.550$ \AA, so
\begin{equation}
K_{\rm C}=-\frac{4\times14.40}{16.58}\times5.354\approx-18.60\ \text{eV/\AA}^2 .
\end{equation}
The sum is $K=-1.1301$ eV/\AA$^2$ before rounding. Numerical differentiation of Ewald forces in a 12-ion cell, which does not use these formulas, gives the same printed value. One eV/\AA$^2$ acting on one atomic mass unit corresponds to 64.65 meV, so
\begin{equation}
\hbar|\omega|=64.65\sqrt{1.1301/15.999}=17.18\ \text{meV},
\end{equation}
or 138.6 cm$^{-1}$, and the frequency is imaginary. In this model the negative Coulomb term slightly exceeds in magnitude the positive term from the metal--oxygen repulsion.

\section{Finite distortion and the double well}

The metal stays force-free beyond the harmonic limit. Let $T$ be the quarter turn $C$ followed by the reflection $z\to-z$ through the same metal ion. The turn changes the distortion $u$ into $-u$. The reflection keeps the parity of $n_1+n_2$ and reverses the displacements, restoring $u$. The distorted crystal is thus unchanged by $T$, and the force on that metal ion must satisfy $\mathbf F=T\mathbf F$. This requires $F_z=-F_z$ and an in-plane part equal to itself after a quarter turn, so $\mathbf F=0$. The argument holds for either sign of $u$, and hence at every metal site.

On oxygen the force is along $z$, because a half turn about the $z$ axis through an oxygen ion also preserves the distorted crystal. The magnitudes are equal. $T$ changes the parities of both $n_1+n_2$ and $n_3$. Inversion through a metal ion, followed by a translation with $t_3$ odd, also preserves the distorted crystal; for $t=(1,0,1)$ it changes the parity of $n_1+n_2$ alone. With the translations that have $t_3$ even, these operations connect all oxygen ions, and each maps a force along $\sigma_n$ onto another along $\sigma_n$. If $W(u)$ is the energy per oxygen ion in a fixed cell, classical motion started in this pattern obeys
\begin{equation}
m_{\rm O}\ddot u=-W'(u),
\end{equation}
again without a metal mass. The same steps, applied to a displacement field instead of the forces, show that this pattern is the only displacement with the full symmetry of the distorted crystal. The force constants at a minimum of $W$ therefore map the pattern onto a multiple of itself, and small oscillations of its amplitude have $\omega^2=W''/m_{\rm O}$.

With the cubic cell clamped, $W(u)$ has its minima at $u=\pm0.295$ \AA, 46.9 meV per formula unit below the cubic structure. These are minima along the pattern only: in the 12-ion cell the distorted structure is still unstable against other displacements. At the minima of $W$ one finds $W''=1.952$ eV/\AA$^2$, giving a real frequency of 22.58 meV, the same for the Hf, Zr and mixed masses. A purely quadratic-plus-quartic well would have $W''=-2K=2.26$ eV/\AA$^2$, so higher terms matter at this amplitude.

\section{Broken symmetry: shear and electric field}

A shear $\epsilon_{xy}$ removes the quarter turn. The half turn about $z$ still separates $z$ from $x,y$ motion, and inversion still separates the even oxygen $z$ pattern. The distortion can then mix with metal $z$ alone. With amplitudes $s$ and $t$ in normalized coordinates, force constants $K'$ and $K_{\rm M}$, and coupling $c$,
\begin{align}
(K'-m_{\rm O}\lambda)s+ct&=0,\\
cs+(K_{\rm M}-m_{\rm M}\lambda)t&=0 .
\end{align}
The second line gives $t=-cs/(K_{\rm M}-m_{\rm M}\lambda)$, and the first becomes
\begin{equation}
m_{\rm O}\lambda=K'-\frac{c^2}{K_{\rm M}-m_{\rm M}\lambda}. \label{shear}
\end{equation}
The metal mass now appears. A quarter turn reverses both $\epsilon_{xy}$ and the relative sign of the two patterns, so $c$ is odd in the shear, and the mass effect starts at order $\epsilon_{xy}^2$.

For $\epsilon_{xy}=0.010$, with the three sublattices relaxed as rigid units and the distortion held at zero, the metal share is $1.44\times10^{-3}$ with Hf masses. Equation (\ref{share}) with $\delta m/m=-0.489$ predicts a relative rise in $|\omega|$ of $\tfrac12(1.44\times10^{-3})(0.489)=3.5\times10^{-4}$, or 0.0060 meV. The computed values, $17.0917\,i$ and $17.0982\,i$ meV, differ by 0.0065 meV. The first-order estimate is slightly low because, for $\lambda<0$, the denominator in (\ref{shear}) shrinks as $m_{\rm M}$ falls.

A field of 3 MV/cm along $z$ shifts metal against oxygen by 0.0206 \AA{} but preserves $C$. The counting of eigenvalues is unchanged, and the mode stays oxygen-only at $17.2004\,i$ meV for both masses. The same field along $[110]$ removes $C$ and admits a metal share of $5.2\times10^{-6}$. By (\ref{share}) the Hf--Zr difference is then about $2\times10^{-5}$ meV, below the last digit of the common value $17.4102\,i$ meV.

\section{Relation to real hafnia and zirconia}

The cube edge and formal charges are rough values for cubic hafnia; a field of a few MV/cm and an annealing temperature near 700 K are rough values for memory capacitors. The frequency itself is not a prediction for the material. Since $K$ is a small difference of two large terms, modest changes matter: a 1\% longer repulsion range at fixed $a$ and fixed bond force changes $17.18\,i$ to $19.07\,i$ meV, and a 1\% larger $a$ at fixed $A$ and $\rho$ gives $19.78\,i$ meV. Extending the same exponential repulsion from nearest neighbours to all metal--oxygen pairs within 9 \AA, with $A$ refitted to zero pressure, moves $K$ to $-1.295$ eV/\AA$^2$ and the frequency to $18.40\,i$ meV. Real HfO$_2$ and ZrO$_2$ differ in their force constants, so their frequencies need not agree. Oxygen polarizability, which the model omits, also shifts $K$, and not by a small amount. If each oxygen carries a point dipole with polarizability $\alpha$, the dipoles respond to the field of the displaced charges and to each other, which adds $-Z^2T^2\alpha/(1-\alpha T)$ to $K$, with $T=S/d^3$. Even $\alpha=0.1$ \AA$^3$ gives $-0.62$ eV/\AA$^2$, more than half of $|K|$. This estimate leaves out the short-range forces that also act on the electron clouds, so it shows the sensitivity of the model and does not correct its frequency. Thermal energy is 25.9 meV at 300 K and 60.3 meV at 700 K, but it cannot be compared directly with the well depth per formula unit: the distortion is collective, and its total depth grows with the number of cells that move together. At any temperature, an imaginary harmonic frequency is a growth rate about an unstable structure, not a measured phonon energy. Ferroelectric films are, moreover, mainly in a polar orthorhombic phase, whose oxygen shifts of a few tenths of an \AA{} (rough) far exceed the field-induced shift above. The small mass effects found for 1\% shear and 3 MV/cm do not bound the effect in that phase.

\section{Use in a lattice-dynamics calculation}

A mass replacement requires only a new $M$ in (\ref{eom}); $\Phi$ is kept. The following points matter in practice.
\begin{itemize}
\item The numerical output below prints an imaginary frequency as a negative number.
\item In the 12-ion cubic cell the three X points fold together, and the distortion appears three times at one frequency. A solver may return any combination of the three; each is oxygen-only.
\item Numerical noise in $\Phi$ can produce a spurious metal share. For patterns at $\mathbf q$, the projector
\begin{equation}
P_-=\tfrac14\left(1-C+C^2-C^3\right)
\end{equation}
gives 1 for $C=-1$ and 0 for $C=1,\pm i$, so it isolates the distortion. The force constant is then $K=w^T\Phi w/w^Tw$.
\item If a metal share survives with well-converged force constants and equal oxygen masses, the reference structure has lost the quarter turn or some of the lattice translations of the cubic crystal, and (\ref{share}) gives the first-order sensitivity to the metal mass.
\end{itemize}

\section*{Computed results}
\begin{verbatim}
cube edge a = 5.10 angstrom
metal-oxygen distance r = 2.2084 angstrom
oxygen spacing d = 2.550 angstrom
repulsion range rho = 0.375 angstrom
repulsion strength A = 1007.1 eV
ion charges: metal +4 e, oxygen -2 e
masses Hf, Zr, O = 178.49, 91.224, 15.999 u
C4 = -1 occurs 1 time, C4 = +1 occurs 2 times
dipole sum S = 5.35358
repulsive part of K = 17.4666 eV/angstrom^2
Coulomb part of K = -18.5967 eV/angstrom^2
K, closed form = -1.1301 eV/angstrom^2
K, numerical Hessian = -1.1301 eV/angstrom^2
frequencies below: negative = imaginary
distortion mode, Hf masses = -17.1831 meV
distortion mode, Zr masses = -17.1831 meV
distortion mode, Hf1Zr3 masses = -17.1831 meV
same, Hf masses, converted = -138.6 cm^-1
same, oxygen mass 17.999 u = -16.2003 meV
all X modes, Hf (meV): -17.18 12.94 12.94 20.00 20.00 39.03 84.02 84.02 115.57
metal share, Hf: 0.000 0.000 0.000 0.990 0.990 1.000 0.010 0.010 0.000
all X modes, Zr (meV): -17.18 12.94 12.94 27.83 27.83 54.59 84.44 84.44 115.57
metal share, Zr: 0.000 0.000 0.000 0.979 0.979 1.000 0.021 0.021 0.000
pure-metal mode, ratio Zr/Hf = 1.3988
double well: oxygen shift at minimum = 0.2953 angstrom
double well: depth = 46.94 meV per formula unit
thermal energy kT at 300 K = 25.85 meV
thermal energy kT at 700 K = 60.32 meV
K at the minimum = 1.9517 eV/angstrom^2
amplitude mode at the minimum = 22.582 meV
mode if rho grows 1% at fixed a = -19.070 meV
mode if a grows 1% at fixed A, rho = -19.785 meV
shear strain eps_xy = 0.010
sheared: mode with Hf = -17.0917 meV
sheared: mode with Zr = -17.0982 meV
sheared: metal share with Hf = 1.44e-03
electric field = 3.0 MV/cm
metal-oxygen shift in field along z = 0.0206 angstrom
field along z: mode with Hf = -17.2004 meV
field along z: mode with Zr = -17.2004 meV
field along [110]: mode with Hf = -17.4102 meV
field along [110]: mode with Zr = -17.4102 meV
field along [110]: metal share with Hf = 5.17e-06
\end{verbatim}
